# Fitting a DFTB repulsive potential as a curvature-constrained spline to force differences: a numerical check

```python
# Result under test: a DFTB repulsion V(r), written as a cubic spline through its knot
# curvatures a_j = V''(r_j) (r_j = r0 + j h, a_n = 0, V = V' = V'' = 0 at rc = r_n), is a
# linear least-squares fit A a = dF, dF = F_ref - F_el. For dense dimer data (density rho,
# noise sigma, L = n h): kappa_force ~ (2/pi) sqrt(mu) n, kappa_energy ~ n^2,
# Var a_j = K sigma^2/(rho h^3) with negative neighbour correlation. A jump J in the p-th
# derivative at rc gives a Verlet rms energy error J (v dt)^p sqrt(2|B_2p|/(2p)!).
# Constraints a >= 0 (convex) or a = T d, d >= 0 (monotone curvature) are NNLS projections.
# Atomic units. Worked example: H-H repulsion against restricted PBE/cc-pVDZ forces.
import itertools
from math import factorial
import numpy as np, sympy as sp
from scipy.linalg import eigh, solve_triangular, cho_factor, cho_solve
from scipy.optimize import nnls, brentq
from scipy.integrate import quad
from scipy.interpolate import BSpline, CubicSpline
from scipy.constants import physical_constants as pc
from pyscf import gto, dft, scf
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)
svals = lambda m: np.linalg.svd(m, compute_uv=False)
cond = lambda m: svals(m)[0] / svals(m)[-1]
row = lambda v: " ".join("%.3f" % x for x in v)

def basis(r, r0, h, n, der):
    k = r0 + h * np.arange(-1, n + 1)
    y = np.maximum(k[None] - np.atleast_1d(r)[:, None], 0) ** (3 - der)
    y = y * (-1) ** der / factorial(3 - der)
    return (y[:, 2:] - 2 * y[:, 1:-1] + y[:, :-2]) / h
def midpoints(L, N): return (np.arange(N) + 0.5) * L / N
def fit(A, b, kind):
    if kind == "free": return np.linalg.lstsq(A, b, rcond=None)[0]
    if kind == "convex": return nnls(A, b, maxiter=5000)[0]
    T = np.triu(np.ones((A.shape[1],) * 2))
    return T @ nnls(A @ T, b, maxiter=5000)[0]

# basis against its integral definition, and against clamped B-splines
r0, h, n = 0.9, 0.3, 7
kn = r0 + h * np.arange(n + 1)
for j in (0, 3, 6):
    hat = lambda s: max(0.0, 1 - abs(s - kn[j]) / h)
    for r in (0.95, 1.71, 2.88):
        pts = [x for x in kn[:-1] if x > r] or None
        assert abs(quad(lambda s: (s - r) * hat(s), r, kn[-1], points=pts)[0] - basis(r, r0, h, n, 0)[0, j]) < 1e-11
        assert abs(quad(hat, r, kn[-1], points=pts)[0] + basis(r, r0, h, n, 1)[0, j]) < 1e-11
bs = BSpline(np.r_[[r0] * 3, kn, [kn[-1]] * 3], np.eye(n + 3), 3)
x = r0 + midpoints(n * h, 70); y = np.exp(-2 * x) * np.cos(3 * x)
_, s, vt = np.linalg.svd(bs.derivative()(x))
assert s[-1] / s[0] < 1e-12 and s[-2] / s[0] > 1e-4 and np.ptp(vt[-1]) < 1e-10
cb = np.linalg.lstsq(-bs.derivative()(x)[:, :n], y, rcond=None)[0]
ca = fit(-basis(x, r0, h, n, 1), y, "free")
assert np.abs(bs(x)[:, :n] @ cb - basis(x, r0, h, n, 0) @ ca).max() < 1e-10

# conditioning for dense dimer data, L = 1 bohr, 40 points per interval
t = sp.symbols("t")
pieces = [(1 - t) ** 2 / 2, (1 + 2 * t - 2 * t ** 2) / 2, t ** 2 / 2]
el = np.array([[float(sp.integrate(p * q, (t, 0, 1))) for q in pieces] for p in pieces])
nb = 60; M = np.zeros((nb + 2, nb + 2))
for i in range(nb): M[i:i + 3, i:i + 3] += el
Dm = lambda n: np.eye(n, k=1) - np.eye(n)
mu = np.linalg.eigvalsh(Dm(nb) @ np.linalg.inv(M[:nb, :nb]) @ Dm(nb).T)[-1]
beta = brentq(lambda b: np.cos(b) * np.cosh(b) + 1, 1.5, 2.2)
print("120*element Gram rows:", row(120 * el[0]), "|", row(120 * el[1]))
print("edge constant mu = %.3f ; cantilever root beta = %.5f (dimensionless)" % (mu, beta))
kap = {}
for n in (40, 80):
    h = 1 / n; x = midpoints(1.0, 40 * n); rho = 40 * n
    AF, AE = -basis(x, 0, h, n, 1), basis(x, 0, h, n, 0)
    kap[n] = (cond(AF), cond(AE), cond(AF @ Dm(n)))
    print("n=%d: kappa force %.1f (law %.1f), energy %.4g, g-variables %.3f" % (n, kap[n][0], 2 / np.pi * np.sqrt(mu) * n, kap[n][1], kap[n][2]))
sf, se = svals(AF), svals(AE)
lam = sf[::-1] ** 2 / (rho * h ** 3)
print("n=80: three lowest sigma^2/(rho h^3): %.5f %.5f %.5f ; 1/mu %.5f ; 1/30 %.5f" % (*lam[:3], 1 / mu, 1 / 30))
print("n=80: sigma_max / law: force %.4f, energy %.4f" % (sf[0] / (np.sqrt(rho * h) * 2 / np.pi), se[0] * beta ** 2 / np.sqrt(rho * h)))
assert mu > 30 and abs(lam[0] * mu - 1) < 0.01 and 0.99 < 30 * lam[2] < 1.05
assert abs(sf[0] / (np.sqrt(rho * h) * 2 / np.pi) - 1) < 0.015      # O(1/n) end correction
assert abs(se[0] * beta ** 2 / np.sqrt(rho * h) - 1) < 0.025
assert abs(kap[80][0] / (2 / np.pi * np.sqrt(mu) * 80) - 1) < 0.02
assert abs(kap[80][0] / kap[40][0] / 2 - 1) < 0.02 and abs(kap[80][1] / kap[40][1] / 4 - 1) < 0.03
assert abs(kap[80][2] / kap[40][2] - 1) < 0.01
at = rng.normal(size=80); b = AE @ at
Q, R = np.linalg.qr(AE)
eqr = np.abs(solve_triangular(R, Q.T @ b) - at).max()
ene = np.abs(cho_solve(cho_factor(AE.T @ AE), AE.T @ b) - at).max()
print("energy fit n=80 rounding error in a: QR %.1e, normal equations %.1e Ha/bohr^2" % (eqr, ene))
assert ene > 30 * eqr

# noise propagation, gaps, projection: L = 2 bohr, n = 20, N = 200
al, be = (13 - np.sqrt(105)) / 2, (13 + np.sqrt(105)) / 2
P_, Q_ = (1 + al) / (be - al), (1 + be) / (al - be)
ia, ib = 1 / np.sqrt(al ** 2 - 1), 1 / np.sqrt(be ** 2 - 1)
K = 60 * (P_ * ia + Q_ * ib); K1 = 60 * (P_ * (1 - al * ia) + Q_ * (1 - be * ib))
G = lambda th: M[30, 30] + 2 * M[30, 31] * np.cos(th) + 2 * M[30, 32] * np.cos(2 * th)
assert abs(quad(lambda th: (2 - 2 * np.cos(th)) / G(th), 0, np.pi)[0] / np.pi - K) < 1e-8
L, n, N, sig = 2.0, 20, 200, 0.01
h = L / n; rho = N / L; x = midpoints(L, N); A = -basis(x, 0, h, n, 1)
C = np.linalg.inv(A.T @ A)
assert abs(C[10, 10] * rho * h ** 3 / K - 1) < 0.005 and abs(C[10, 11] / C[10, 10] - K1 / K) < 0.005
astar = 2 * (1 - np.arange(n) / n) ** 2
dev = fit(A, sig * rng.normal(size=(N, 4000)), "free")
sd = np.sqrt((dev[7:14] ** 2).mean()); cr = (dev[7:13] * dev[8:14]).mean() / sd ** 2
law = sig * np.sqrt(K / (rho * h ** 3))
print("alpha %.4f beta' %.4f K %.4f K1 %.4f K1/K %.4f (dimensionless)" % (al, be, K, K1, K1 / K))
print("model: L %.1f bohr, n %d, N %d, sigma %.3f Ha/bohr, a*_j = 2(1-j/n)^2 Ha/bohr^2" % (L, n, N, sig))
print("std a_j: law %.4f, Monte Carlo %.4f Ha/bohr^2 ; correlation %.3f" % (law, sd, cr))
assert abs(sd / law - 1) < 0.03 and abs(cr - K1 / K) < 0.03
cell = (x / h).astype(int)
s2 = svals(A[~np.isin(cell, (8, 9))]); _, s3, vt = np.linalg.svd(A[~np.isin(cell, (8, 9, 10))])
print("sigma_min/sigma_max: two empty intervals %.1e, three %.1e" % (s2[-1] / s2[0], s3[-1] / s3[0]))
nv = np.zeros(n); nv[9], nv[10] = 1, -1
assert s2[-1] / s2[0] > 1e-4 and s3[-1] / s3[0] < 1e-12 and s3[-2] / s3[0] > 1e-5
assert abs(abs(vt[-1] @ nv) / np.sqrt(2) - 1) < 1e-9
kinds = ("free", "convex", "monotone")
err = {k: 0.0 for k in kinds}; tv = {k: 0.0 for k in kinds}
for _ in range(200):
    b = A @ astar + sig * rng.normal(size=N)
    sol = {k: fit(A, b, k) for k in kinds}
    for k in kinds:
        err[k] += ((sol[k] - astar)[3:] ** 2).mean() / 200
        tv[k] += np.abs(np.diff(np.r_[sol[k], 0])).sum() / 200
        lhs = ((A @ (sol[k] - astar)) ** 2).sum() + ((A @ (sol["free"] - sol[k])) ** 2).sum()
        assert lhs <= ((A @ (sol["free"] - astar)) ** 2).sum() * (1 + 1e-8)
for k in kinds:
    print("%-8s rms error a_j (j>=3) %.4f, mean variation of V'' %.3f Ha/bohr^2" % (k, np.sqrt(err[k]), tv[k]))
assert err["monotone"] < 0.8 * err["free"] and tv["convex"] > 1.2 * tv["monotone"]
b = A @ (astar - 0.2)
bias = [np.sqrt(((A @ fit(A, b, k) - b) ** 2).mean()) for k in kinds]
print("noiseless a*-0.2 (outside cone) rms residual: %.1e %.4f %.4f Ha/bohr" % tuple(bias))
assert bias[0] < 1e-10 and bias[1] > 1e-3 and bias[2] >= bias[1] - 1e-12

# Verlet scattering off V = J x^p/p!, x = rc - r > 0, J = m = v = 1, dt in [0.018, 0.022]
for p in (1, 2, 3):
    dt = rng.uniform(0.018, 0.022, 6000); z = -rng.random(6000) * dt; v = np.ones(6000)
    frc = lambda z: np.where(z > 0, -np.maximum(z, 0) ** (p - 1) / factorial(p - 1), 0.0)
    for _ in range(300):
        v = v + 0.5 * dt * frc(z); z = z + dt * v; v = v + 0.5 * dt * frc(z)
    got = np.sqrt((((v ** 2 - 1) / 2 / dt ** p) ** 2).mean())
    law = np.sqrt(2 * abs(float(sp.bernoulli(2 * p))) / factorial(2 * p))
    print("jump order p=%d: rms dE/(J (v dt)^p) Verlet %.5f, law %.5f" % (p, got, law))
    assert z.max() < 0 and abs(got / law - 1) < 0.05

# DFTB electronic part for hydrogen
def ks_builder(mol):
    g = dft.gen_grid.Grids(mol); g.level = 2; g.build()
    hc = mol.intor("int1e_kin") + mol.intor("int1e_nuc"); eri = mol.intor("int2e")
    ni = dft.numint.NumInt()
    return lambda dm: hc + np.einsum("ijkl,kl->ij", eri, dm) + ni.nr_rks(mol, g, "PBE", dm)[2], hc
atom = gto.M(atom="H 0 0 0", spin=1, verbose=0, basis={"H": [[0, [0.03 * 2.5 ** i, 1.0]] for i in range(10)]})
fock, hc = ks_builder(atom); Sa = atom.intor("int1e_ovlp")
c = eigh(hc, Sa)[1][:, 0]; dm = np.outer(c, c); eps = 0.0
for _ in range(80):
    e, c = eigh(fock(dm), Sa); dm = 0.5 * dm + 0.5 * np.outer(c[:, 0], c[:, 0])
    de, eps = abs(e[0] - eps), e[0]
    if de < 1e-10: break
assert de < 1e-8
def two_centre(r):
    m = gto.M(atom=[("H", (0, 0, 0)), ("H", (r, 0, 0))], basis="sto-6g", unit="B", verbose=0)
    return ks_builder(m)[0](np.eye(2))[0, 1], m.intor("int1e_ovlp")[0, 1]
rt = 0.8 + 0.15 * np.arange(21); tab = np.array([two_centre(r) for r in rt])
Hs, Ss = CubicSpline(rt, tab[:, 0]), CubicSpline(rt, tab[:, 1])
hd, sdir = two_centre(1.475)
assert abs(Hs(1.475) - hd) < 1e-4 and abs(Ss(1.475) - sdir) < 1e-4
print("on-site level %.5f Ha ; at 1.4 bohr H = %.5f Ha, S = %.5f" % (eps, Hs(1.4), Ss(1.4)))
def pairs(X): return [(a, b, X[a] - X[b], np.linalg.norm(X[a] - X[b])) for a in range(len(X)) for b in range(a)]
def dftb(X):
    na = len(X); H = eps * np.eye(na); S = np.eye(na); F = np.zeros((na, 3))
    for a, b, d, r in pairs(X): H[a, b] = H[b, a] = Hs(r); S[a, b] = S[b, a] = Ss(r)
    e, c = eigh(H, S); o = na // 2
    P = 2 * c[:, :o] @ c[:, :o].T; W = 2 * (c[:, :o] * e[:o]) @ c[:, :o].T
    for a, b, d, r in pairs(X):
        g = 2 * (P[a, b] * Hs(r, 1) - W[a, b] * Ss(r, 1)) * d / r
        F[a] -= g; F[b] += g
    return 2 * e[:o].sum(), F, np.diag(P @ S)
def design(X, r0, h, n):
    A = np.zeros((len(X), 3, n))
    for a, b, d, r in pairs(X):
        g = np.outer(d / r, basis(r, r0, h, n, 1)[0]); A[a] -= g; A[b] += g
    return A
def reference(X):
    m = gto.M(atom=[("H", tuple(p)) for p in X], basis="cc-pvdz", unit="B", verbose=0)
    mf = dft.RKS(m); mf.xc = "PBE"; mf.grids.level = 1; mf.conv_tol = 1e-10
    mf.small_rho_cutoff = 0; mf.chkfile = None
    e = mf.kernel(); assert mf.converged
    g = mf.nuc_grad_method(); g.grid_response = True
    return e, -g.kernel()
h2 = lambda r: np.array([[-r / 2, 0, 0], [r / 2, 0, 0]])
h4 = lambda a, b: np.array([[sx * a / 2, sy * b / 2, 0.0] for sx in (1, -1) for sy in (1, -1)])
X = h4(1.5, 2.3) + 0.08 * rng.normal(size=(4, 3)); av = rng.normal(size=7)
erep = lambda X: sum(basis(r, 0.9, 0.3, 7, 0)[0] @ av for _, _, _, r in pairs(X))
Fa, Fe = design(X, 0.9, 0.3, 7) @ av, dftb(X)[1]
for a in range(4):
    for k in range(3):
        u = np.zeros((4, 3)); u[a, k] = 1e-5
        assert abs(Fa[a, k] + (erep(X + u) - erep(X - u)) / 2e-5) < 1e-7
        assert abs(Fe[a, k] + (dftb(X + u)[0] - dftb(X - u)[0]) / 2e-5) < 1e-7
tri = [reference(h2(r)) for r in (1.43, 1.45, 1.47)]; f = [q[1][1, 0] for q in tri]
assert abs(tri[2][0] - tri[0][0] + 0.02 / 3 * (f[0] + 4 * f[1] + f[2])) < 2e-7   # work = Simpson
red = (pc["proton-electron mass ratio"][0] + 1) / 2
wn = pc["hartree-inverse meter relationship"][0] / 100; ang = pc["Bohr radius"][0] * 1e10
pf = np.polyfit([1.43, 1.45, 1.47], f, 2); re = brentq(lambda r: np.polyval(pf, r), 1.38, 1.52)
kref = -np.polyval(np.polyder(pf), re)
print("reference H2: re %.4f bohr = %.4f A, k %.4f Ha/bohr^2, omega %.0f cm^-1" % (re, re * ang, kref, np.sqrt(kref / red) * wn))
rs = np.linspace(0.95, 2.90, 14); rect = [(1.3, 2.2), (1.4, 2.6), (1.5, 2.0), (1.6, 2.8), (1.45, 2.35)]
geo = [(h2(r), 1) for r in rs] + [(h4(*q), 2) for q in rect]
dF = [(reference(X)[1] - dftb(X)[1])[:, :m].ravel() for X, m in geo]
for X, m in geo: assert np.abs(dftb(X)[2] - 1).max() < 1e-10
print("H2 lengths %.2f to %.2f bohr, step %.2f ; reduced mass %.2f m_e" % (rs[0], rs[-1], rs[1] - rs[0], red))
print("H4 sides (bohr), last held out:", rect)
print("H2 outward dF (Ha/bohr) 1-7 :", " ".join("%.4f" % q[1] for q in dF[:7]))
print("H2 outward dF (Ha/bohr) 8-14:", " ".join("%.4f" % q[1] for q in dF[7:14]))
for (a, b), q in zip(rect, dF[14:]): print("H4 %.2f x %.2f bohr outward dF x %.4f, y %.4f Ha/bohr" % (a, b, q[0], q[1]))
b = np.concatenate(dF[:-1]); r0, rc = 0.9, 3.0
for n in (7, 14):
    h = (rc - r0) / n
    blocks = [design(X, r0, h, n)[:, :m].reshape(-1, n) for X, m in geo]
    A = np.vstack(blocks[:-1]); prev = 0.0
    print("n=%d: r0 %.1f, rc %.1f, h %.2f bohr, %d rows, kappa %.4g" % (n, r0, rc, h, len(b), cond(A)))
    for k in kinds:
        a = fit(A, b, k); res = np.sqrt(((A @ a - b) ** 2).mean())
        assert res >= prev - 1e-12; prev = res
        out = np.sqrt(((blocks[-1] @ a - dF[-1]) ** 2).mean())
        d3 = np.diff(np.r_[a, 0]); sg = np.sign(d3[np.abs(d3) > 1e-9])
        ft = lambda r: dftb(h2(r))[1][1, 0] - basis(r, r0, h, n, 1)[0] @ a
        re = brentq(ft, 1.1, 2.0) if ft(1.1) * ft(2.0) < 0 else np.nan
        kk = (ft(re - 1e-4) - ft(re + 1e-4)) / 2e-4 if re == re else np.nan
        print(" %s: rms %.5f, held-out %.5f Ha/bohr, V''' sign changes %d" % (k, res, out, (np.diff(sg) != 0).sum()))
        print("  a (Ha/bohr^2):", row(a))
        print("  V(1.4 bohr) %.5f Ha, re %.4f bohr = %.4f A, omega %.0f cm^-1" % (basis(1.4, r0, h, n, 0)[0] @ a, re, re * ang, np.sqrt(abs(kk) / red) * wn))
        if k == "free": continue
        xs = np.linspace(r0, rc, 600)
        assert (basis(xs, r0, h, n, 0) @ a).min() > -1e-12 and (basis(xs, r0, h, n, 1) @ a).max() < 1e-12
        B = A if k == "convex" else A @ np.triu(np.ones((n, n)))
        d = a if k == "convex" else -d3
        w = B.T @ (B @ d - b)
        assert d.min() > -1e-12 and w.min() > -1e-9 and np.abs(d * w).max() < 1e-9
        if k == "monotone": assert np.diff(basis(xs, r0, h, n, 2) @ a).max() < 1e-10
        if n == 7:   # exhaustive search over active sets
            best = (b ** 2).sum()
            for m in range(1, n + 1):
                for sub in itertools.combinations(range(n), m):
                    q = np.linalg.lstsq(B[:, list(sub)], b, rcond=None)[0]
                    if q.min() >= 0: best = min(best, ((B[:, list(sub)] @ q - b) ** 2).sum())
            assert abs(best - len(b) * res ** 2) < 1e-11
print("ALL CHECKS PASSED")
```

It prints:

```
120*element Gram rows: 6.000 13.000 1.000 | 13.000 54.000 13.000
edge constant mu = 84.485 ; cantilever root beta = 1.87510 (dimensionless)
n=40: kappa force 231.2 (law 234.1), energy 2.365e+04, g-variables 6.949
n=80: kappa force 465.4 (law 468.1), energy 9.582e+04, g-variables 6.953
n=80: three lowest sigma^2/(rho h^3): 0.01183 0.03342 0.03368 ; 1/mu 0.01184 ; 1/30 0.03333
n=80: sigma_max / law: force 0.9937, energy 0.9875
energy fit n=80 rounding error in a: QR 5.7e-13, normal equations 6.9e-08 Ha/bohr^2
alpha 1.3765 beta' 11.6235 K 8.3278 K1 -6.0590 K1/K -0.7276 (dimensionless)
model: L 2.0 bohr, n 20, N 200, sigma 0.010 Ha/bohr, a*_j = 2(1-j/n)^2 Ha/bohr^2
std a_j: law 0.0913, Monte Carlo 0.0907 Ha/bohr^2 ; correlation -0.726
sigma_min/sigma_max: two empty intervals 6.5e-03, three 1.3e-15
free     rms error a_j (j>=3) 0.0892, mean variation of V'' 3.280 Ha/bohr^2
convex   rms error a_j (j>=3) 0.0812, mean variation of V'' 2.989 Ha/bohr^2
monotone rms error a_j (j>=3) 0.0475, mean variation of V'' 2.059 Ha/bohr^2
noiseless a*-0.2 (outside cone) rms residual: 8.4e-16 0.0379 0.0379 Ha/bohr
jump order p=1: rms dE/(J (v dt)^p) Verlet 0.40166, law 0.40825
jump order p=2: rms dE/(J (v dt)^p) Verlet 0.05281, law 0.05270
jump order p=3: rms dE/(J (v dt)^p) Verlet 0.00819, law 0.00813
on-site level -0.23859 Ha ; at 1.4 bohr H = -0.36785 Ha, S = 0.65918
reference H2: re 1.4536 bohr = 0.7692 A, k 0.3489 Ha/bohr^2, omega 4278 cm^-1
H2 lengths 0.95 to 2.90 bohr, step 0.15 ; reduced mass 918.58 m_e
H4 sides (bohr), last held out: [(1.3, 2.2), (1.4, 2.6), (1.5, 2.0), (1.6, 2.8), (1.45, 2.35)]
H2 outward dF (Ha/bohr) 1-7 : 0.6040 0.3661 0.2234 0.1352 0.0796 0.0444 0.0223
H2 outward dF (Ha/bohr) 8-14: 0.0088 0.0009 -0.0034 -0.0054 -0.0062 -0.0063 -0.0060
H4 1.30 x 2.20 bohr outward dF x 0.2041, y -0.0171 Ha/bohr
H4 1.40 x 2.60 bohr outward dF x 0.1391, y -0.0071 Ha/bohr
H4 1.50 x 2.00 bohr outward dF x 0.1218, y -0.0472 Ha/bohr
H4 1.60 x 2.80 bohr outward dF x 0.0675, y -0.0067 Ha/bohr
H4 1.45 x 2.35 bohr outward dF x 0.1235, y -0.0154 Ha/bohr
n=7: r0 0.9, rc 3.0, h 0.30 bohr, 60 rows, kappa 56.55
 free: rms 0.01134, held-out 0.00500 Ha/bohr, V''' sign changes 3
  a (Ha/bohr^2): 2.200 0.740 0.323 0.291 -0.094 0.043 -0.043
  V(1.4 bohr) 0.02294 Ha, re 1.4903 bohr = 0.7886 A, omega 3932 cm^-1
 convex: rms 0.01529, held-out 0.01086 Ha/bohr, V''' sign changes 0
  a (Ha/bohr^2): 2.243 0.722 0.358 0.167 0.000 0.000 0.000
  V(1.4 bohr) 0.03272 Ha, re 1.4793 bohr = 0.7828 A, omega 4226 cm^-1
 monotone: rms 0.01529, held-out 0.01086 Ha/bohr, V''' sign changes 0
  a (Ha/bohr^2): 2.243 0.722 0.358 0.167 0.000 0.000 0.000
  V(1.4 bohr) 0.03272 Ha, re 1.4793 bohr = 0.7828 A, omega 4226 cm^-1
n=14: r0 0.9, rc 3.0, h 0.15 bohr, 60 rows, kappa 1550
 free: rms 0.01033, held-out 0.00288 Ha/bohr, V''' sign changes 12
  a (Ha/bohr^2): -2.931 3.075 0.298 0.620 0.280 0.407 -0.002 0.430 -0.252 0.029 0.037 -0.031 0.015 -0.058
  V(1.4 bohr) 0.02336 Ha, re 1.4877 bohr = 0.7872 A, omega 3737 cm^-1
 convex: rms 0.01487, held-out 0.01086 Ha/bohr, V''' sign changes 1
  a (Ha/bohr^2): 0.000 2.156 0.574 0.553 0.326 0.294 0.244 0.000 0.000 0.000 0.000 0.000 0.000 0.000
  V(1.4 bohr) 0.03118 Ha, re 1.4819 bohr = 0.7842 A, omega 4041 cm^-1
 monotone: rms 0.01488, held-out 0.01086 Ha/bohr, V''' sign changes 0
  a (Ha/bohr^2): 1.644 1.644 0.713 0.527 0.335 0.289 0.245 0.000 0.000 0.000 0.000 0.000 0.000 0.000
  V(1.4 bohr) 0.03123 Ha, re 1.4833 bohr = 0.7849 A, omega 4063 cm^-1
ALL CHECKS PASSED
```
